Dear Marta,

Two runs of a potassium-seeded nitrogen flow are enough to settle two questions: which power of the ion-to-atom ratio belongs in the two-temperature ionisation law, and what ionisation energy E_i the law then requires. The readings below are made up for this exercise and rounded as data are, so the results belong to the exercise and not to potassium.

1. THE READINGS

Both runs have electron temperature T_e = 3000 K, heavy-particle temperature T_h = 1500 K and pressure p = 1.00 × 10⁵ Pa. The seed fraction x is the number of potassium nuclei, in atoms and ions together, divided by the number of all heavy particles.

Run A: x = 10⁻⁴, electron density n_e = 9.2 × 10¹³ cm⁻³
Run B: x = 10⁻², electron density n_e = 9.6 × 10¹⁴ cm⁻³

The standard errors, taken as independent, are:

- n_e: ±5 % in each run
- x: ±4 % in each run
- p: ±1 %, common to both runs
- T_h: ±30 K, common to both runs
- T_e: ±40 K for the mean of the two runs
- T_e,B − T_e,A: zero, ±10 K

2. THE MODEL AND ITS UNKNOWNS

I write k for Boltzmann's constant, h for Planck's constant, m for the electron mass, and n_i and n_a for the densities of potassium ions and atoms. The trial law is

n_e (n_i/n_a)^γ = C(T_e, T_h),   (1)

with unknown exponent γ. The Potapov form has γ = T_h/T_e, which is 1/2 here. A law of mass action has γ = 1.

The premises on composition are that potassium is present as atoms and singly charged ions, that nitrogen stays molecular and neutral, and that the gas is ideal and quasineutral, so n_i = n_e. The pressure must include the carrier gas:

p = n_e kT_e + (n_i + n_a + n_N2) kT_h.   (2)

The bracket is the total heavy-particle density, and a fraction x of it is potassium. Hence

n_a = x (p − n_e kT_e)/(kT_h) − n_e.   (3)

For run A this gives n_a = 3.91 × 10¹⁴ cm⁻³ and a ratio r = n_i/n_a = 0.235. For run B it gives n_a = 4.73 × 10¹⁶ cm⁻³ and r = 0.0203.

3. THE EXPONENT

The two temperatures are the same in both runs, so C is the same and cancels when (1) is divided between them:

γ = L/D, with L = ln(n_e,B/n_e,A) and D = ln(r_A/r_B).   (4)

The readings give L = 2.35, D = 2.45 and γ = 0.957. Whether this excludes 1/2 depends on how the errors carry through.

Start with r. Put θ = T_e/T_h and b = 1 + xθ. Differentiating (3) for small relative changes gives, in each run,

δln r = (1 + br)(δln n_e − δln p) + (1 + r)(δln T_h − δln x) + xθr δln T_e.   (5)

The first bracket exceeds 1 because a higher n_e raises the numerator of r and also lowers the number of atoms left over.

A temperature difference Δ = T_e,B − T_e,A makes C differ between the runs. For its temperature dependence I use the form derived in section 4, C ∝ T_e^(3/2) exp(−E_i/kT_e), for which

δln C = q δln T_e, with q = 3/2 + E_i/kT_e.   (6)

With the energy found in section 5, q = 18.3. The change in γ is then

δγ = [δln n_e,B − δln n_e,A − qΔ/T_e − γ(δln r_A − δln r_B)]/D.   (7)

Inserting (5), one error at a time, gives these standard contributions to γ:

- n_e in run A: 0.045
- n_e in run B: 0.040
- x in run A: 0.019
- x in run B: 0.016
- p: 8.4 × 10⁻⁴
- T_h: 0.0017
- mean T_e: 1.9 × 10⁻⁶
- difference of T_e: 0.025

Independent errors add in squares, so

γ = 0.96 ± 0.07.

The value 1 lies within one standard error. The Potapov exponent T_h/T_e has its own error of 0.012 from the two temperatures, and γ lies above it by more than five times the sum of the two errors. These readings therefore reject the Potapov form and agree with γ = 1.

The list also shows how the comparison works. A shift of T_e common to both runs nearly cancels, and it makes the smallest contribution. A difference between the runs does not cancel, because q multiplies it. The two electron densities contribute most. Every term in (7) is divided by D, so for given values in the square bracket a wider span of r reduces the error.

4. WHY THE EXPONENT IS ONE

Suppose that electron impact drives both ionisation and its inverse, three-body recombination, and that the electrons are Maxwellian at T_e and nondegenerate. Suppose also that electron collisions hold the internal states of atoms and ions in Boltzmann populations at T_e.

Take one collision channel. An electron of kinetic energy ε strikes an atom of internal energy u_a. An ion of internal energy u_i and two electrons of energies ε′ and ε″ leave. With E_i measured from the lowest atomic to the lowest ionic level, energy conservation reads

ε + u_a = E_i + u_i + ε′ + ε″.   (8)

The mean occupation of one electron state is

f(ε) = (n_e/2Λ) exp(−ε/kT_e), with Λ = (2πmkT_e/h²)^(3/2),   (9)

where the 2 counts the spin states. Even in run B the largest occupation, n_e/2Λ, is 1.2 × 10⁻⁶, which fits the nondegenerate premise.

In the limit m/M → 0, with M the mass of the heavy particle, that particle keeps its velocity through the collision. Its Maxwellian at T_h is then the same factor for atom and ion, and it cancels. Microscopic reversibility gives the forward and reverse transitions between single quantum states the same rate constant. The channel balances when

(n_a/Z_a) exp(−u_a/kT_e) f(ε) = (n_i/Z_i) exp(−u_i/kT_e) f(ε′) f(ε″).   (10)

Here Z_a and Z_i are the internal partition functions, each counted from its own lowest level. Inserting (8) and (9) removes ε, ε′, ε″, u_a and u_i, and leaves

n_e n_i/n_a = 2 (Z_i/Z_a) (2πmkT_e/h²)^(3/2) exp(−E_i/kT_e) ≡ S(T_e).   (11)

Every channel yields this same condition. If n_e n_i/n_a is below S, ionisation wins in every channel; if it is above S, recombination wins in every channel. The total rate therefore vanishes at (11) and nowhere else. This is (1) with γ = 1 and C = S, and T_h is absent from it.

The finite mass shows where T_h would enter. Each component of the relative velocity of electron and atom has variance kT_e/m + kT_h/M. In a gas with both species at T_e it would be kT_e(1/m + 1/M). The first is smaller than the second by the fraction

[m/(m + M)] (1 − T_h/T_e),   (12)

which for M = 39.1 amu is 7.0 × 10⁻⁶. I drop this order.

5. THE IONISATION ENERGY

Solving (11) for the energy gives one value from each run:

E_i = kT_e ln[2 (Z_i/Z_a) Λ/(n_e r)].   (13)

I use assumed partition functions Z_a = 2 and Z_i = 1. Then run A gives 4.32 eV and run B gives 4.35 eV, with mean 4.34 eV.

The two energies differ by 0.027 eV. Had we kept the exponent T_h/T_e, with the same temperature factor in C, they would differ by 0.29 eV. This is the rejection of section 3 seen as an energy.

For the errors, differentiate (13) in each run:

δE_i = (E_i + (3/2)kT_e) δln T_e − kT_e (δln n_e + δln r).   (14)

Insert (5) and average over the runs. A reading that belongs to one run enters the mean with weight 1/2, while a common reading enters through both. The difference Δ shifts T_e by −Δ/2 in run A and by +Δ/2 in run B. The standard contributions to the mean energy are:

- n_e in run A: 0.014 eV
- n_e in run B: 0.013 eV
- x in run A: 0.0064 eV
- x in run B: 0.0053 eV
- p: 0.0029 eV
- T_h: 0.0058 eV
- mean T_e: 0.063 eV
- difference of T_e: 2.3 × 10⁻⁵ eV

Added in squares they give

E_i = 4.34 ± 0.07 eV.

The roles are now reversed. The mean T_e hardly touched γ, yet it contributes more to the error of E_i than all other readings together. The reason is the first term of (14), where a relative error of T_e is multiplied by the whole of E_i, while a relative error of n_e is multiplied by a few kT_e. T_h acts through the conversion of pressure into density in (3), and not through the exponential.

The error quoted leaves out the assumed partition functions. If the true ratio Z_i/Z_a were g times the assumed one, (13) would shift E_i by kT_e ln g. For g = 2 that is 0.18 eV.

6. BACK TO THE READINGS

As a check, run the model forwards. With n_i = n_e, equations (3) and (11) combine to

n_e² + bS n_e − S x p/(kT_h) = 0,   (15)

whose positive root is

n_e = {−bS + √[b²S² + 4S x p/(kT_h)]}/2.   (16)

With the mean energy from section 5, (16) gives 8.98 × 10¹³ cm⁻³ for run A and 9.85 × 10¹⁴ cm⁻³ for run B. Both agree with the readings within the stated ±5 %.

For your next run the two lists give different advice. To sharpen γ, improve the electron densities. To sharpen E_i, improve the absolute scale of T_e: halving its error, with all else unchanged, would bring the error of E_i down to 0.039 eV.

Yours,
Henrik